\section*{Irreversible island nucleation: a thousandfold D/F change and island density}

\section*{Problem}

Atoms arrive on a flat crystal terrace at a flux $F$, in monolayers (ML) per second, and diffuse with coefficient $D$, in site areas per second. When two atoms meet they form an island that neither breaks up nor moves. Atoms that reach an island stay there, and none evaporate. Let $R=D/F$, let $\theta=Ft$ be the coverage, and let $n$ and $N$ be the numbers of free atoms and of islands per site.

\begin{enumerate}
\item[(a)] Write the balance equations for $n$ and $N$, including the merging of islands that grow into each other.
\item[(b)] Find $N(\theta)$ for large $R$, and say in what sense it saturates.
\item[(c)] Show that, at leading order, raising $R$ from $10^6$ to $10^9$ at fixed coverage lowers the saturated island density tenfold.
\item[(d)] Determine how the finite value of $R$ and the dependence of capture on island spacing alter this factor.
\item[(e)] Apply the result to a close-packed cobalt terrace at 80 K covered to 0.2 ML, and examine the neglected processes.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The balance equations}

With the site area as unit of area, $R$ is a pure number. Consider first an island at rest. The rate at which it collects atoms is proportional to $D$ and to the surrounding density $n$; we write it as $\sigma Dn$, which defines the dimensionless capture number $\sigma$. All islands together remove $\sigma DnN$ atoms per site and second.

Two free atoms both move, so their relative diffusion coefficient is $2D$. A given atom therefore meets others at the rate $2\sigma_1Dn$, where $\sigma_1$ is the capture number of an atom. Summing over all atoms counts each pair twice, so the number of encounters per site and second is
\[
\tfrac12\,n\,(2\sigma_1Dn)=\sigma_1Dn^2 .
\]
Each encounter creates one island and removes two free atoms.

Growing islands also touch. Suppose that they are discs of radius $r$ with randomly placed centres, and that overlap is small, so that $\theta=\pi r^2N$. Two discs touch when their centres are closer than $2r$. The mean number of neighbours within that distance is
\[
N\pi(2r)^2=4\pi r^2N=4\theta .
\]
If the coverage grows by $d\theta$ at fixed $N$, each island gains $4\,d\theta$ contacts. A contact is shared by two islands, so there are $2N\,d\theta$ new contacts per site, and each turns two islands into one. A count with 40\,000 random discs covering 5\% of the area gave 1.98 for the coefficient 2. Real islands are not placed at random, but the ratio sought will not depend on this coefficient.

Finally, we count every arriving atom as a free atom on the terrace, even if it lands on top of an island; this is relaxed in part (c). Dividing the rates by $F$, with $dt=d\theta/F$, gives
\begin{align}
\frac{dn}{d\theta}&=1-2\sigma_1Rn^2-\sigma RnN, \label{atoms}\\
\frac{dN}{d\theta}&=\sigma_1Rn^2-2N. \label{islands}
\end{align}
This is a mean-field description: each island sees the same average density of atoms.

\subsection*{(b) The island density at large $R$}

We look for the powers of $R$ with which the densities scale, $n\sim R^{-a}$ and $N\sim R^{-b}$. Most arriving atoms should be captured by islands, so $RnN$ must be of order one:
\[
1-a-b=0 .
\]
Nucleation must supply the islands present, so $Rn^2$ must be of the order of $N$:
\[
1-2a=-b .
\]
The second condition gives $b=2a-1$; inserted in the first, it gives $3a=2$. Hence $a=2/3$ and $b=1/3$. We therefore set
\begin{equation}
n=R^{-2/3}\mu(\theta),\qquad N=R^{-1/3}\nu(\theta). \label{scale}
\end{equation}
Then $Rn^2=R^{-1/3}\mu^2$ and $RnN=\mu\nu$. Equation (\ref{atoms}) becomes, without approximation,
\begin{equation}
R^{-2/3}\frac{d\mu}{d\theta}=1-2\sigma_1R^{-1/3}\mu^2-\sigma\mu\nu , \label{mu}
\end{equation}
and (\ref{islands}), after division by $R^{-1/3}$, becomes
\begin{equation}
\frac{d\nu}{d\theta}=\sigma_1\mu^2-2\nu . \label{nu}
\end{equation}
For large $R$ two terms of (\ref{mu}) drop out, leaving
\begin{equation}
\sigma\mu\nu=1,\qquad\text{that is,}\qquad n=\frac{1}{\sigma RN}. \label{steady}
\end{equation}
Atoms are captured as fast as they arrive.

This balance cannot hold on the bare surface, where $n=N=0$. At first no atoms are lost, so $n\simeq\theta$, and (\ref{islands}) gives $N\simeq\sigma_1R\theta^3/3$. The loss terms $Rn^2\sim R\theta^2$ and $RnN\sim R^2\theta^4$ both reach order one at $\theta\sim R^{-1/2}$. By then $N\sim R^{-1/2}$, so $\nu\sim R^{-1/6}$. Both the duration of this transient and the value of $\nu$ at its end vanish as $R\to\infty$. The limiting problem therefore starts from $\nu(0)=0$.

Inserting $\mu=1/(\sigma\nu)$ in (\ref{nu}) gives
\[
\frac{d\nu}{d\theta}=\frac{\sigma_1}{\sigma^2\nu^2}-2\nu .
\]
Multiplication by $3\nu^2$ makes the equation linear in $u=\nu^3$:
\[
\frac{du}{d\theta}=\frac{3\sigma_1}{\sigma^2}-6u .
\]
For constant capture numbers we multiply by $e^{6\theta}$, so that the terms in $u$ form one derivative:
\[
\frac{d}{d\theta}\left(ue^{6\theta}\right)=\frac{3\sigma_1}{\sigma^2}e^{6\theta}.
\]
Integrating from $0$ to $\theta$ with $u(0)=0$, dividing by $e^{6\theta}$, and using $N^3=u/R$, we find
\begin{equation}
N^3=\frac{\sigma_1}{2\sigma^2R}\left(1-e^{-6\theta}\right). \label{law}
\end{equation}

At small coverage, but after the transient, $1-e^{-6\theta}\simeq6\theta$ and $N^3\simeq3\sigma_1\theta/(\sigma^2R)$: merging is unimportant and the density still rises as $\theta^{1/3}$. At large $\theta$ the formula tends to the plateau $N^3=\sigma_1/(2\sigma^2R)$, where merging balances nucleation. The share of new islands offset by merging is
\[
\frac{2\nu}{\sigma_1/(\sigma^2\nu^2)}=\frac{2\sigma^2\nu^3}{\sigma_1}=1-e^{-6\theta},
\]
which is 70\% at $\theta=0.2$. There $N$ has reached 89\% of the plateau, and between 0.2 and 0.3 ML it rises by only 6.1\%. This slow variation is what ``saturated'' means here. The approach to the plateau itself is formal, because the small-overlap assumption fails at high coverage. The percentages above also belong to the model of random discs with constant capture numbers. Nucleated islands avoid one another, so at these coverages they merge less often than random discs, while their capture number grows with coverage (part (d)) and cuts nucleation faster than the formula assumes. The density of compact islands can therefore pass through a flat maximum already near 0.1 to 0.2 ML and fall instead of rising further.

\subsection*{(c) The factor of ten}

At equal $\theta$, with the same $\sigma_1$ and $\sigma$, everything in (\ref{law}) except $R$ cancels from the ratio:
\begin{equation}
\frac{N(R=10^6)}{N(R=10^9)}=\left(\frac{10^9}{10^6}\right)^{1/3}=1000^{1/3}=10 . \label{ten}
\end{equation}

The cube root has a simple origin. Fewer islands let an atom live longer before capture, so by (\ref{steady}) the density of atoms rises as $1/N$. The nucleation rate contains its square and is $\sigma_1/(\sigma^2RN^2)$ per unit coverage. A low island density thus promotes its own repair, and $N$ falls much less than $R$ rises.

The result does not rest on the details of (\ref{law}). Let the capture numbers depend on coverage, let the arrival term 1 in (\ref{atoms}) be replaced by $A(\theta)$, and let the merging coefficient be $m$. Then $\mu=A/(\sigma\nu)$, and the same steps give
\[
\frac{d\nu^3}{d\theta}=\frac{3\sigma_1(\theta)A(\theta)^2}{\sigma(\theta)^2}-3m\nu^3 .
\]
No $R$ appears, so $N=R^{-1/3}\nu(\theta)$ and the leading ratio is still ten. The choice $A=1-\theta$ describes atoms that land on islands, step down and join them at the edge, without ever becoming free atoms of the terrace.

Numerical integration of the full equations from $R=10^{12}$ to $10^{15}$, at $\theta=0.2$ with $\sigma_1=3$, tests this limit. The ratio is 9.998 for constant $\sigma=7$, both with merging and without it. It is 9.997 with merging, $\sigma=4+15\theta$ and $A=1-\theta$. These values of $R$ serve to expose the limit, not to describe an experiment.

\subsection*{(d) Corrections to the factor of ten}

\paragraph{Finite $R$.} Equation (\ref{mu}) shows what was dropped first: the atoms used up in nucleation, a term of order $R^{-1/3}$. Keeping it to first order, with the leading value $\mu^2=1/(\sigma\nu)^2$ inside the small term,
\[
\mu=\frac{1}{\sigma\nu}\left(1-\frac{2\sigma_1R^{-1/3}}{\sigma^2\nu^2}\right).
\]
Squaring doubles the small term, so the nucleation rate in (\ref{nu}) becomes
\[
\sigma_1\mu^2\simeq\frac{\sigma_1}{\sigma^2\nu^2}\left(1-\frac{4\sigma_1R^{-1/3}}{\sigma^2\nu^2}\right).
\]
The correction lowers $N$, and it should shrink about tenfold when $R$ rises a thousandfold.

Take the round values $\sigma_1=3$, $\sigma=7$ and $\theta=0.2$. The closed law gives, at $R=10^6$,
\[
N=\left[\frac{3\,(1-e^{-1.2})}{2\times49\times10^6}\right]^{1/3}
=\left(2.14\times10^{-8}\right)^{1/3}=2.78\times10^{-3},
\]
and $2.78\times10^{-4}$ at $R=10^9$. The full equations (\ref{atoms}) and (\ref{islands}) give $2.73\times10^{-3}$ and $2.77\times10^{-4}$. Relative to the closed law these are lower by 1.8\% and 0.19\%, which confirms the expected tenfold shrinking. The ratio is 9.84 instead of 10. The density of free atoms falls from $5.16\times10^{-5}$ to $5.15\times10^{-7}$, a factor of 100, as $R^{-2/3}$ requires.

\paragraph{Capture and island spacing.} So far $\sigma_1$ was the same at both values of $R$. To test this, consider a round island of radius $r$ and let the other islands act as a uniform sink. The steady density at distance $\rho$ from its centre obeys
\[
D\nabla^2n+F-\sigma DNn=0 .
\]
Far away $n=n_\infty=F/(\sigma DN)$, and at the edge $n(r)=0$. With the capture length $\xi=(\sigma N)^{-1/2}$, the solution is
\[
n(\rho)=n_\infty\left[1-\frac{K_0(\rho/\xi)}{K_0(r/\xi)}\right],
\]
where $K_0$ and $K_1$ are modified Bessel functions that decay at large distance. Since $K_0'=-K_1$, the inward current is
\[
2\pi rD\left.\frac{dn}{d\rho}\right|_{r}=2\pi D n_\infty\,\frac{r}{\xi}\,\frac{K_1(r/\xi)}{K_0(r/\xi)} .
\]
By definition this equals $\sigma Dn_\infty$, so
\begin{equation}
\sigma=2\pi X\frac{K_1(X)}{K_0(X)},\qquad X^2=\frac{r^2}{\xi^2}=\sigma Nr^2=\frac{\sigma\theta}{\pi}. \label{capture}
\end{equation}
The last step uses $\pi r^2N=\theta$. The island density has disappeared: in this approximation $\sigma$ depends on coverage alone.

For a single atom we use the same formula and capture length, with a disc of one site area, $\pi r_1^2=1$. Then $X_1^2=\sigma N/\pi$, which does depend on $N$. For small $X_1$ we have $K_1(X_1)\simeq1/X_1$, so $\sigma_1\simeq2\pi/K_0(X_1)$, and $K_0$ grows like $\ln(1/X_1)$. As islands move apart, $\sigma_1$ falls logarithmically.

At 0.2 ML these formulas give $\sigma=6.67$ at both values of $R$, while $\sigma_1$ falls from 2.39 to 1.65. Since $N\propto\sigma_1^{1/3}$, the expected ratio is about
\[
10\left(\frac{2.39}{1.65}\right)^{1/3}\simeq11.3 .
\]
Following the changing capture numbers during growth, in the leading-order equation with merging, gives 11.2. This second correction thus acts against the first and is larger. Solving the full equations with changing capture numbers, and with the free atoms counted among the sinks, lets both act together and gives about 10.7. Tenfold is the leading power law, and these estimates place the departures from it at roughly ten per cent.

\paragraph{A simulation without capture numbers.} Atoms were also made to hop on a square lattice and to freeze at first contact, with arrivals placed on empty sites. Islands grown this way are branched, not the compact discs assumed above, so the simulation tests the exponent and not the prefactor. At 0.1 ML, one run at $R=10^4$ gave 625 islands, or 0.0109 per site, and one at $R=10^6$ gave 181 islands, or 0.00268 per site. If $N\propto R^{-\chi}$, then
\[
\chi=\frac{\ln(0.0109/0.00268)}{\ln100}\simeq0.304 ,
\]
somewhat below $1/3$. Treating the counts as independent random events gives relative errors of $1/\sqrt{625}=4\%$ and $1/\sqrt{181}=7\%$, and hence an uncertainty of about 0.02 in $\chi$. This is a cautious figure: each island suppresses nucleation in its neighbourhood, so the counts scatter less than independent events would. The finite-$R$ correction also lowers $\chi$ in this range: the full equations with $\sigma_1=3$ and $\sigma=7$ give 0.310 between the same two values of $R$ at 0.1 ML. The simulation supports an exponent near one third, but does not itself reach $R=10^9$. If 0.304 persisted over three decades, the factor would be $1000^{0.304}\simeq8.2$; since the finite-$R$ correction fades as $R^{-1/3}$, such persistence is not expected.

\subsection*{(e) A cobalt terrace}

For hcp-Co(0001) we take rough parameters: atomic spacing $a=0.25$ nm, hopping barrier 0.1 eV and attempt rate $10^{13}$ s$^{-1}$. At 80 K, $k_BT=6.9$ meV, so the hop rate is
\[
h=10^{13}\,\mathrm{s}^{-1}\,e^{-0.1/0.00689}=5.0\times10^6\ \mathrm{s}^{-1}.
\]
If we model the motion as independent jumps of length $a$, the mean square displacement in time $t$ is $ha^2t=4Dt$, so the diffusion coefficient is $ha^2/4$. Dividing by the site area $\sqrt3a^2/2$ expresses it in site areas per second:
\[
D=\frac{h}{2\sqrt3}=1.45\times10^6\ \mathrm{s}^{-1}.
\]
The jump length is a simplification: adatoms on such a surface hop between neighbouring hollow sites, which are only $a/\sqrt3$ apart. At the same hop rate $D$ would then be three times smaller, and at given $R$ the fluxes below would be three times lower and the times three times longer. We hold temperature, and therefore $D$, fixed and change the flux $F=D/R$. The site density is $1.85\times10^{15}$ cm$^{-2}$, and the closed law with $\sigma_1=3$ and $\sigma=7$ gives:

\begin{center}
\begin{tabular}{lcc}
 & $R=10^6$ & $R=10^9$\\
Flux (ML/s) & 1.45 & 0.00145\\
Time to 0.2 ML (s) & 0.138 & 138\\
Island density (cm$^{-2}$) & $5.1\times10^{12}$ & $5.1\times10^{11}$\\
Island spacing $N^{-1/2}$ (nm) & 4.4 & 14
\end{tabular}
\end{center}

The density falls tenfold, and the spacing grows by $\sqrt{10}\simeq3.2$. The barrier is a rough input, and $D$ depends on it exponentially: an error of only 0.02 eV changes $D$, and with it the fluxes and times in the table, by a factor $e^{0.02/0.0069}\simeq18$. The digits of those entries serve only to follow the arithmetic. The ratio at prescribed $R$ does not share that uncertainty as long as the assumptions hold.

Those assumptions are most exposed at the slow flux, where a dimer (an island of two atoms) waits longest for its third atom. It grows at the rate $\sigma_1Dn=2.2$ s$^{-1}$. To break up, a dimer must overcome the bond energy, roughly 0.3 eV, in addition to the hopping barrier; the break-up rate is then only $3\times10^{-13}$ of the growth rate. With a rough dimer hopping barrier of 0.2 eV, loss by migration to other islands is $6\times10^{-4}$ of the growth rate. Both are negligible here, but the second is sensitive to the barrier: the two rates become equal if it is lower by
\[
k_BT\ln\frac{1}{6.3\times10^{-4}}\simeq0.05\ \mathrm{eV}.
\]

If dimers are much more mobile than that, while trimers stay fixed, the power law changes. Let $D_2$ be the dimer diffusion coefficient, $R_2=D_2/F$, and $n_2$ the dimer density. Omitting numerical factors, formation balances loss to islands, $Rn^2\sim R_2n_2N$, while $n\sim1/(RN)$ as before. Stable islands now form at the rate
\[
Rnn_2\sim\frac{R^2n^3}{R_2N}\sim\frac{1}{RR_2N^4}.
\]
At fixed coverage this must be of order $N$, so $N^5\sim1/(RR_2)$. At fixed temperature both $R$ and $R_2$ vary as $1/F$, and a thousandfold lower flux reduces $N$ by $1000^{2/5}\simeq16$ at leading order. Between $R=10^6$ and $10^9$ this limit is not quite reached: rate equations with mobile dimers give about 11 for a dimer barrier of 0.15 eV and about 15 for 0.12 to 0.10 eV. Of the two dimer processes considered here, migration is therefore the one to examine first on a surface with low hopping barriers.

The other effects estimated here are smaller or largely cancel from the ratio. At $R=10^6$ there are 0.019 leftover atoms per island; pairing all of them after deposition would add at most 1\% to $N$. On average 10\% of the arrivals up to 0.2 ML land on islands, which leaves the leading ratio unchanged, as shown in (c). A weak repulsion between adatoms is also left out. It hinders the last steps before capture, whereas the distance an atom must first diffuse depends on the island spacing. Its relative effect on the capture numbers can therefore differ between the two fluxes, and it need not cancel from the ratio. Two further conditions remain outside these estimates. If atoms move too slowly along island edges at 80 K, the islands are branched rather than compact, and their capture number can then depend on $R$. The terrace must also be much wider than the island spacing, or its steps capture a large share of the atoms.

\section*{Computed results}
\begin{verbatim}
Capture number s1 (chosen): 3
Capture number s (chosen): 7
Coverage: 0.2 ML
Closed law N at D/F=1e6: 0.002776 per site
Closed law N at D/F=1e9: 0.0002776 per site
Closed law ratio: 10
N as fraction of plateau: 0.8874
Rise of N from 0.2 to 0.3 ML: 6.1 %
Full equations N at D/F=1e6: 0.002726 per site
Full equations N at D/F=1e9: 0.0002771 per site
Full equations ratio: 9.837
Shortfall from closed law at 1e6: 1.82 %
Shortfall from closed law at 1e9: 0.187 %
Free atoms n at D/F=1e6: 5.16e-05 per site
Free atoms n at D/F=1e9: 5.15e-07 per site
Ratio N(1e12)/N(1e15), standard: 9.9983
Ratio N(1e12)/N(1e15), no merging: 9.99802
Ratio N(1e12)/N(1e15), varying capture and arrival: 9.99713
Merging coefficient from random discs: 1.98
Lattice simulation coverage: 0.1 ML
Lattice D/F=1e+04: 625 islands, N = 0.0109 per site
Lattice D/F=1e+06: 181 islands, N = 0.00268 per site
Lattice exponent: 0.304
Diffusion capture s1 at 1e6: 2.39
Diffusion capture s1 at 1e9: 1.65
Diffusion capture s at 1e6: 6.67
Diffusion capture s at 1e9: 6.67
Ratio with diffusion captures: 11.2
Co spacing (rough): 0.25 nm
Hopping barrier (rough): 0.1 eV
Attempt rate (rough): 1e+13 1/s
Temperature: 80 K
Hop rate: 5.02e+06 1/s
Diffusion coefficient D: 1.45e+06 site areas/s
Site density: 1.85e+15 cm^-2
D/F=1e+06: flux 1.45 ML/s, time 0.138 s
D/F=1e+06: N = 5.13e+12 cm^-2, island spacing 4.42 nm
D/F=1e+09: flux 0.00145 ML/s, time 138 s
D/F=1e+09: N = 5.13e+11 cm^-2, island spacing 14 nm
Dimer bond energy (rough): 0.3 eV
Dimer hopping barrier (rough): 0.2 eV
Dimer growth rate, slow flux: 2.24 1/s
Dimer break-up / growth: 2.8e-13
Dimer migration loss / growth: 0.00063
Leftover atoms per island at 1e6: 0.019
Mean share of arrivals on islands: 10 %
Adatom repulsion (rough): 5 meV
Crude factor on N, both captures reduced: 1.27
\end{verbatim}
